# The Local Energy and Its Zero-Variance Property: verification in Python

```python
# Result under test: for H = -1/2 d^2/dx^2 + V(x) and a real trial function psi
# in the domain of H, the local energy E_L = (H psi)/psi averaged over psi^2 is
# the variational energy E, and its variance sigma^2 = |(H-E)psi|^2/|psi|^2
# vanishes exactly when psi is an eigenstate.
# Hartree atomic units: x in bohr, energies in hartree.
# a: exponent of the Gaussian trial function (1/bohr^2); G: gradient estimator
# (psi'/psi)^2/2 + V; s: rounding length of a kink (bohr).
import numpy as np
from scipy.integrate import quad

STEP = 0.005  # finite-difference step, bohr


def local_energy(psi, potential, x):
    h = STEP
    second = (-psi(x + 2*h) + 16*psi(x + h) - 30*psi(x)
              + 16*psi(x - h) - psi(x - 2*h)) / (12*h*h)
    return -0.5*second/psi(x) + potential(x)


def gradient_estimator(psi, potential, x):
    h = STEP
    first = (psi(x - 2*h) - 8*psi(x - h) + 8*psi(x + h) - psi(x + 2*h)) / (12*h)
    return 0.5*(first/psi(x))**2 + potential(x)


def moments(psi, values, x):
    """Mean and variance of values under the density psi^2 on a uniform grid."""
    weight = psi(x)**2
    weight = weight/weight.sum()
    mean = np.sum(weight*values)
    return mean, np.sum(weight*(values - mean)**2)


def harmonic(x):
    return 0.5*x**2


def quartic(x):
    return 0.5*x**2 + 0.25*x**4


def even_trial(a):
    return lambda x: np.exp(-0.5*a*x**2)


def odd_trial(a):
    return lambda x: x*np.exp(-0.5*a*x**2)


# --- Harmonic well: moments of the numerical local energy against formulas
grid = np.linspace(-9, 9, 2000)  # even number of points: x = 0 is not included
print("Harmonic well, V = x^2/2; energies in hartree, a in 1/bohr^2")
for a in (0.6, 0.8, 1.0, 1.2):
    psi = even_trial(a)
    mean, var = moments(psi, local_energy(psi, harmonic, grid), grid)
    mean_g, var_g = moments(psi, gradient_estimator(psi, harmonic, grid), grid)
    assert abs(mean - (a + 1/a)/4) < 1e-7
    assert abs(var - (1 - a*a)**2/(8*a*a)) < 1e-7
    assert abs(mean_g - mean) < 1e-7
    assert abs(var_g - (1 + a*a)**2/(8*a*a)) < 1e-7
    print(f"even a={a:.1f}: E={mean:.6f} sigma={np.sqrt(var):.6f} "
          f"sigma_G={np.sqrt(var_g):.6f}")
    psi = odd_trial(a)
    mean, var = moments(psi, local_energy(psi, harmonic, grid), grid)
    assert abs(mean - 3*(a + 1/a)/4) < 1e-7
    assert abs(var - 3*(1 - a*a)**2/(8*a*a)) < 1e-7
    print(f"odd  a={a:.1f}: E={mean:.6f} sigma={np.sqrt(var):.6f}")

points = np.array([0.5, 1.0, 2.0])
for a in (0.8, 1.0):
    e_even = local_energy(even_trial(a), harmonic, points)
    e_odd = local_energy(odd_trial(a), harmonic, points)
    assert np.allclose(e_even, a/2 + (1 - a*a)*points**2/2, atol=1e-6)
    assert np.allclose(e_odd, 3*a/2 + (1 - a*a)*points**2/2, atol=1e-6)
    for x, e in zip(points, e_even):
        print(f"even a={a:.1f}: E_L at x={x:.1f} bohr = {e:.4f} hartree")

# --- Random sampling of psi^2, a normal density of variance 1/(2a)
rng = np.random.default_rng(12345)
n_blocks, block_size = 2000, 100
n_samples = n_blocks*block_size
print(f"Monte Carlo: {n_samples} independent samples, blocks of {block_size}")
a = 0.8
x = rng.normal(0, np.sqrt(1/(2*a)), n_samples)
energies = local_energy(even_trial(a), harmonic, x)
error = energies.std(ddof=1)/np.sqrt(n_samples)
sigma = abs(1 - a*a)/(np.sqrt(8)*a)
sigma_g = (1 + a*a)/(np.sqrt(8)*a)
block_spread = energies.reshape(n_blocks, block_size).mean(axis=1).std(ddof=1)
assert abs(energies.mean() - (a + 1/a)/4) < 5*error
# The spread of 2000 block means is itself uncertain by about 2 percent.
assert abs(block_spread/(sigma/np.sqrt(block_size)) - 1) < 0.08
print(f"a=0.8: sample mean = {energies.mean():.5f} hartree")
print(f"a=0.8: standard error = {error:.5f} hartree")
print(f"a=0.8: spread of block means = {block_spread:.5f} hartree")
print(f"a=0.8: sigma/sqrt(block size) = {sigma/np.sqrt(block_size):.5f} hartree")
target = 0.001
print(f"a=0.8: samples for error {target} hartree: E_L {(sigma/target)**2:.0f}, "
      f"G {(sigma_g/target)**2:.0f}")
x = rng.normal(0, np.sqrt(0.5), n_samples)
energies = local_energy(even_trial(1.0), harmonic, x)
values_g = gradient_estimator(even_trial(1.0), harmonic, x)
assert np.ptp(energies) < 1e-5  # finite-difference error only
assert abs(values_g.std() - 1/np.sqrt(2)) < 0.02
print(f"a=1.0: sample mean of E_L = {energies.mean():.6f} hartree")
print(f"a=1.0: largest minus smallest E_L = {np.ptp(energies):.1e} hartree")
print(f"a=1.0: sample mean of G = {values_g.mean():.4f} hartree, "
      f"sample sigma_G = {values_g.std():.4f} hartree")

# --- Quartic well: eigenstates from diagonalization in oscillator functions
n_basis = 80
n_big = n_basis + 6
off = np.sqrt(np.arange(1, n_big)/2)
x_matrix = np.diag(off, 1) + np.diag(off, -1)
x4 = np.linalg.matrix_power(x_matrix, 4)[:n_basis, :n_basis]
levels, vectors = np.linalg.eigh(np.diag(np.arange(n_basis) + 0.5) + 0.25*x4)


def expand(coefficients):
    def psi(x):
        previous = np.zeros_like(x)
        current = np.pi**-0.25*np.exp(-0.5*x**2)
        total = coefficients[0]*current
        for n in range(1, n_basis):
            following = (np.sqrt(2/n)*x*current
                         - np.sqrt((n - 1)/n)*previous)
            previous, current = current, following
            total = total + coefficients[n]*current
        return total
    return psi


ground = vectors[:, 0]*np.sign(vectors[0, 0])
excited = vectors[:, 1]*np.sign(vectors[1, 1])
print("Quartic well, V = x^2/2 + x^4/4; energies in hartree")
inner = np.linspace(0.1, 2.5, 49)
for name, state, level in (("ground", ground, levels[0]),
                           ("first excited", excited, levels[1])):
    e_local = local_energy(expand(state), quartic, inner)
    deviation = np.max(np.abs(e_local - level))
    assert deviation < 1e-5
    print(f"{name}: eigenvalue = {level:.6f}, max |E_L - eigenvalue| "
          f"= {deviation:.1e}")

grid_q = np.linspace(-6, 6, 2000)
p = 0.1
mixture = expand(np.sqrt(1 - p)*ground + np.sqrt(p)*excited)
mean, var = moments(mixture, local_energy(mixture, quartic, grid_q), grid_q)
assert abs(mean - ((1 - p)*levels[0] + p*levels[1])) < 1e-6
assert abs(var - p*(1 - p)*(levels[1] - levels[0])**2) < 1e-6
print(f"mixture with excited weight {p}: E = {mean:.6f}, "
      f"sigma = {np.sqrt(var):.6f}")


# --- Orders of the energy error and of sigma near an eigenstate
def admixture(x):
    return x**2*np.exp(-x**2)


phi = expand(ground)
dx = grid_q[1] - grid_q[0]
chi = admixture(grid_q)
# (H - E0) chi with the analytic second derivative of chi
chi_second = (2 - 10*grid_q**2 + 4*grid_q**4)*np.exp(-grid_q**2)
shifted = -0.5*chi_second + (quartic(grid_q) - levels[0])*chi
results = []
for eps in (0.04, 0.02):
    def near(x, eps=eps):
        return phi(x) + eps*admixture(x)
    mean, var = moments(near, local_energy(near, quartic, grid_q), grid_q)
    norm = np.sum(near(grid_q)**2)*dx
    shift = eps**2*np.sum(chi*shifted)*dx/norm
    variance = eps**2*np.sum(shifted**2)*dx/norm - shift**2
    assert abs((mean - levels[0])/shift - 1) < 1e-3
    assert abs(var/variance - 1) < 1e-3
    results.append((mean - levels[0], np.sqrt(var)))
    print(f"admixture {eps}: E - E0 = {mean - levels[0]:.4e}, "
          f"sigma = {np.sqrt(var):.4e}")
ratio_energy = results[0][0]/results[1][0]
ratio_sigma = results[0][1]/results[1][1]
assert abs(ratio_energy - 4) < 0.2 and abs(ratio_sigma - 2) < 0.1
print(f"halving the admixture divides E - E0 by {ratio_energy:.3f} "
      f"and sigma by {ratio_sigma:.3f}")

# --- Free particle, exp(-|x|): flat local energy away from a kink
away = np.array([-2.0, -0.5, 0.3, 1.0, 3.0])
flat = local_energy(lambda x: np.exp(-np.abs(x)), lambda x: 0*x, away)
assert np.allclose(flat, -0.5, atol=1e-7)
print(f"Free particle, exp(-|x|): E_L away from x=0 = {flat.mean():.4f} hartree")


def half_line(function, s):
    edges = (0, s, 10*s, 100*s, 1 + 100*s, 30)
    return sum(quad(function, lo, hi, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


for s in (0.1, 0.01, 0.001):
    def density(x, s=s):
        return np.exp(-2*np.hypot(x, s))

    def rounded_energy(x, s=s):
        r = np.hypot(x, s)
        return 0.5*(s*s/r**3 - x*x/r**2)

    norm = half_line(density, s)
    mean = half_line(lambda x: density(x)*rounded_energy(x), s)/norm
    var = half_line(lambda x: density(x)*(rounded_energy(x) - mean)**2, s)/norm
    gradient = half_line(
        lambda x: density(x)*0.5*x*x/(x*x + s*s), s)/norm
    assert abs(mean - gradient) < 1e-7
    print(f"kink rounded over s={s} bohr: E = {mean:.4f} hartree, "
          f"sigma^2 = {var:.3f} hartree^2")
# Corrections to both limits are of relative order s (up to a logarithm).
assert abs(mean - 0.5) < 0.01
assert abs(s*var/(3*np.pi/32) - 1) < 0.05
print(f"s*sigma^2 at s={s}: {s*var:.4f}, limit 3 pi/32 = {3*np.pi/32:.4f} "
      f"(hartree^2 bohr)")

print("no test failed")
```

Output:

```
Harmonic well, V = x^2/2; energies in hartree, a in 1/bohr^2
even a=0.6: E=0.566667 sigma=0.377124 sigma_G=0.801388
odd  a=0.6: E=1.700000 sigma=0.653197
even a=0.8: E=0.512500 sigma=0.159099 sigma_G=0.724784
odd  a=0.8: E=1.537500 sigma=0.275568
even a=1.0: E=0.500000 sigma=0.000000 sigma_G=0.707107
odd  a=1.0: E=1.500000 sigma=0.000000
even a=1.2: E=0.508333 sigma=0.129636 sigma_G=0.718892
odd  a=1.2: E=1.525000 sigma=0.224537
even a=0.8: E_L at x=0.5 bohr = 0.4450 hartree
even a=0.8: E_L at x=1.0 bohr = 0.5800 hartree
even a=0.8: E_L at x=2.0 bohr = 1.1200 hartree
even a=1.0: E_L at x=0.5 bohr = 0.5000 hartree
even a=1.0: E_L at x=1.0 bohr = 0.5000 hartree
even a=1.0: E_L at x=2.0 bohr = 0.5000 hartree
Monte Carlo: 200000 independent samples, blocks of 100
a=0.8: sample mean = 0.51208 hartree
a=0.8: standard error = 0.00035 hartree
a=0.8: spread of block means = 0.01571 hartree
a=0.8: sigma/sqrt(block size) = 0.01591 hartree
a=0.8: samples for error 0.001 hartree: E_L 25312, G 525312
a=1.0: sample mean of E_L = 0.500000 hartree
a=1.0: largest minus smallest E_L = 4.8e-10 hartree
a=1.0: sample mean of G = 0.5004 hartree, sample sigma_G = 0.7080 hartree
Quartic well, V = x^2/2 + x^4/4; energies in hartree
ground: eigenvalue = 0.620927, max |E_L - eigenvalue| = 9.1e-09
first excited: eigenvalue = 2.025966, max |E_L - eigenvalue| = 1.7e-08
mixture with excited weight 0.1: E = 0.761431, sigma = 0.421512
admixture 0.04: E - E0 = 6.2908e-04, sigma = 4.5492e-02
admixture 0.02: E - E0 = 1.5935e-04, sigma = 2.2897e-02
halving the admixture divides E - E0 by 3.948 and sigma by 1.987
Free particle, exp(-|x|): E_L away from x=0 = -0.5000 hartree
kink rounded over s=0.1 bohr: E = 0.3928 hartree, sigma^2 = 2.249 hartree^2
kink rounded over s=0.01 bohr: E = 0.4853 hartree, sigma^2 = 28.504 hartree^2
kink rounded over s=0.001 bohr: E = 0.4984 hartree, sigma^2 = 293.531 hartree^2
s*sigma^2 at s=0.001: 0.2935, limit 3 pi/32 = 0.2945 (hartree^2 bohr)
no test failed
```
